\section*{Reflection and leakage of a quadratic absorber at a chain end}

\section{The problem}

A conduction electron is simulated on a chain of sites with spacing $a$. The chain must be cut somewhere, and an imaginary potential near the cut is to remove the outgoing wave. With on-site energy $2t$ and hopping $-t$, the stationary equation is
\begin{equation}
(2t-iW_j)\psi_j-t(\psi_{j+1}+\psi_{j-1})=E\psi_j ,
\label{chain}
\end{equation}
\begin{equation}
W_j=\eta\,(j/N)^2\quad(1\le j\le N),\qquad W_j=0\ \text{elsewhere}.
\end{equation}
The absorber has length $L=Na$ and strength $\eta>0$. Outside it, waves $e^{\pm i\theta j}$ have $\theta=ka=2\pi a/\lambda$ and $E=2t(1-\cos\theta)$, with $0<\theta<\pi/2$. A unit wave arrives from the left:
\begin{equation}
\psi_j=e^{i\theta j}+re^{-i\theta j}\ (j\le 1),\qquad
\psi_j=\tau e^{i\theta j}\ (j\ge N).
\end{equation}
To measure the leakage, the chain is first continued beyond the absorber. The reflection is $R=|r|^2$, the leakage is $T=|\tau|^2$, and the total error is $\varepsilon=R+T$.

Take a mass of $0.067$ electron masses, roughly that of the GaAs conduction band, and $a=0.5$~nm, so that $t=\hbar^2/(2ma^2)=2.275$~eV. The absorber is 40~nm long ($N=80$) and the wavelength is 20~nm, so $\theta=0.1571$, $E=0.0560$~eV and $kL=12.57$. Which strength gives the least error, how does it depend on wavelength, and what does a longer absorber gain?

\section{A tempting solution}

An imaginary potential exerts no force; it removes probability at the rate $2W/\hbar$. The electron moves at $v=\hbar^{-1}dE/dk=2ta\sin\theta/\hbar$ and spends $a/v=\hbar/(2t\sin\theta)$ at each site. Its survival probability is therefore
\begin{equation}
T_{\rm cl}=\exp\Big(-\frac{1}{t\sin\theta}\sum_jW_j\Big),\qquad
\sum_jW_j=\eta\,\frac{(N+1)(2N+1)}{6N}.
\label{classical}
\end{equation}
For $N=80$ the sum is $27.17\,\eta$. A strength of 0.575~eV gives the exponent $27.17\times0.575/(2.275\times0.1564)=43.9$, and an error of about $10^{-19}$. On this reasoning a larger $\eta$ is better without limit, and length is unimportant because it can be replaced by strength.

\section{The fault}

Solving (\ref{chain}) numerically at this strength gives $T=1.7\times10^{-11}$, but $R=3.2\times10^{-4}$. The argument followed a particle and left out the reflected wave. An imaginary potential changes the wave number, and a wave whose wave number changes in space is in general partly reflected. The leakage is also underestimated, because the loss per site grows more slowly than $W$ once $W$ is comparable with $E$.

That no strength can be increased indefinitely with profit follows from flux balance. Multiply (\ref{chain}) by $\psi_j^*$ and take the imaginary part. With $J_{j+1/2}={\rm Im}(\psi_j^*\psi_{j+1})$, and hence ${\rm Im}(\psi_j^*\psi_{j-1})=-J_{j-1/2}$,
\begin{equation}
t\,(J_{j+1/2}-J_{j-1/2})=-W_j|\psi_j|^2 .
\end{equation}
On the left,
\begin{equation}
\psi_0^*\psi_1=e^{i\theta}+R\,e^{-i\theta}+(r^*e^{i\theta}+re^{-i\theta}).
\end{equation}
The bracket is real, so $J=(1-R)\sin\theta$. On the right $J=T\sin\theta$. Summing over the absorber gives
\begin{equation}
1-\varepsilon=\frac{1}{t\sin\theta}\sum_{j=1}^N W_j|\psi_j|^2 .
\label{flux}
\end{equation}

As $\eta\to0$ the wave stays bounded and the right side vanishes, so $\varepsilon\to1$. For large $\eta$, (\ref{flux}) bounds $|\psi_j|^2$ by $t\sin\theta/W_j$ on the absorber, while $|\psi_0|\le2$ and $|\psi_{N+1}|\le1$. All neighbours in (\ref{chain}) are thus bounded, so $|\psi_j|\le C/W_j$ with a constant $C$. Then $W_j|\psi_j|^2\le C^2/W_j\to0$, and again $\varepsilon\to1$: the absorber has become a mirror. In between the right side is positive, since for $N\ge2$ a wave that vanishes on all absorbing sites vanishes everywhere by (\ref{chain}). The error is continuous in $\eta$, so for every wavelength it has a least value at a finite strength. This does not show that there is a single local minimum.

\section{The right solution}

\subsection{Numerical solution}

Let $\rho_j=\psi_j/\psi_{j-1}$. Dividing (\ref{chain}) by $t\psi_j$ and using $2t-E=2t\cos\theta$ gives
\begin{equation}
\rho_j=\frac{1}{2\cos\theta-iW_j/t-\rho_{j+1}},\qquad \rho_{N+1}=e^{i\theta}.
\label{rec}
\end{equation}
The recursion runs backwards to $\rho_1$. Inserting $\psi_0=1+r$ and $\psi_1=e^{i\theta}+re^{-i\theta}$ into $\psi_1=\rho_1\psi_0$ yields
\begin{equation}
r=\frac{\rho_1-e^{i\theta}}{e^{-i\theta}-\rho_1},\qquad
\tau=(1+r)\,e^{-i\theta N}\prod_{j=1}^N\rho_j .
\end{equation}
Unless a formula is named, the values of $R$ and $T$ below come from this recursion, and best strengths from minimizing $\varepsilon$ numerically.

\subsection{Leakage}

If the local wave number $q_j$ changes only by a small fraction of itself over $1/|q_j|$ sites, the wave advances by a factor of about $e^{iq_j}$ per site. Equation (\ref{chain}) then gives
\begin{equation}
\cos q_j=\cos\theta-\frac{iW_j}{2t}.
\label{local}
\end{equation}
For $q=\alpha+i\beta$, the real and imaginary parts read $\cos\alpha\cosh\beta=\cos\theta$ and $\sin\alpha\sinh\beta=w$, with $w=W/2t$. Put $y=\sinh^2\beta$ and use $\sin^2\alpha+\cos^2\alpha=1$:
\begin{equation}
\frac{w^2}{y}+\frac{\cos^2\theta}{1+y}=1
\;\Rightarrow\; y^2+(\sin^2\theta-w^2)\,y-w^2=0 .
\end{equation}
With $D=\sin^2\theta-w^2$, the positive root is
\begin{equation}
\sinh^2\beta=\frac{2w^2}{D+\sqrt{D^2+4w^2}},\qquad
T\approx\exp\Big(-2\sum_j\beta_j\Big).
\label{leak}
\end{equation}
For small $w$, $\beta\approx w/\sin\theta=W/(2t\sin\theta)$, which restores (\ref{classical}). For small $\theta$ and $E\ll W\ll t$, (\ref{local}) becomes $q^2\approx iW/t$, so $\beta\approx\sqrt{W/2t}$. Doubling $W$ then no longer doubles the loss per site.

\subsection{Reflection from the front}

The outgoing Green function of the bare chain is $g_{jl}=e^{i\theta|j-l|}/(2it\sin\theta)$. For $j\ne l$ it satisfies the free equation; at $j=l$,
\begin{equation}
(E-2t)g_{ll}+2te^{i\theta}g_{ll}=2t(e^{i\theta}-\cos\theta)\,g_{ll}=1 .
\end{equation}
To first order in $W$ the scattered wave is $\sum_l g_{jl}(-iW_l)e^{i\theta l}$. Its part proportional to $e^{-i\theta j}$ at $j\le0$ is
\begin{equation}
r=-\frac{1}{2t\sin\theta}\sum_{l}W_l\,e^{2i\theta l}.
\label{born}
\end{equation}
In a long absorber the wave dies before it reaches the far edge. The sum may then be extended to infinity with a slow damping factor that is removed at the end. Applying $z\,d/dz$ twice to $\sum_l z^l=1/(1-z)$ gives
\begin{equation}
\sum_l l^2z^l=\frac{z(1+z)}{(1-z)^3}.
\end{equation}
At $z=e^{2i\theta}$, $1+z=2\cos\theta\,e^{i\theta}$ and $(1-z)^3=(-2i\sin\theta\,e^{i\theta})^3=8i\sin^3\theta\,e^{3i\theta}$. The sum is $-i\cos\theta/(4\sin^3\theta)$, and
\begin{equation}
r_{\rm front}=ih,\qquad h=\frac{\eta\cos\theta}{8tN^2\sin^4\theta}\;\approx\;\frac g8,\qquad
g=\frac{\eta}{E\,(kL)^2}.
\label{front}
\end{equation}
The last forms hold for small $\theta$. Since $h\propto\eta/L^2$ while the weak-absorber exponent is proportional to $\eta L$, strength cannot replace length.

\subsection{Reflection from a complex turning point}

A second contribution is small for weak absorbers but matters here. For small $\theta$, $q^2\propto E+i\eta x^2/L^2$ vanishes at
\begin{equation}
x_c=e^{i\pi/4}L\sqrt{E/\eta}.
\end{equation}
Follow the wave along the ray from $0$ through $x_c$. The solution that decays for real $x\to\infty$ behaves as $\exp(-e^{-i\pi/4}\kappa x^2)$ with $\kappa>0$. The real part of this exponent stays negative when $\arg x$ goes from $0$ to $\pi/4$, so the same solution decays beyond $x_c$ on the ray. Near $x_c$, $q^2$ is linear in $x_c-x$ and the decaying solution is an Airy function. Before $x_c$ its asymptotic form is
\begin{equation}
\psi\propto q^{-1/2}\sin(\xi+\pi/4),\qquad \xi=\int_x^{x_c}\!q\,dx'=S-\int_0^x\!q\,dx',
\end{equation}
where $q$ is per unit length and $S=\int_0^{x_c}q\,dx$. Up to a common factor the sine is $e^{i\pi/4}e^{i\xi}-e^{-i\pi/4}e^{-i\xi}$. The first term is the returning wave, with amplitude $e^{i\pi/4}e^{iS}$ at $x=0$; the second is the ingoing wave, with amplitude $-e^{-i\pi/4}e^{-iS}$. Their ratio is $-ie^{2iS}$. Adding the two weak reflections and neglecting their products,
\begin{equation}
r\approx i\,(h-e^{2iS}).
\label{two}
\end{equation}

For $S$, integrate by parts. The boundary terms vanish because $x=0$ at one end and $q=0$ at the other. Using (\ref{local}) for $x(q)$, with $q$ now per site,
\begin{equation}
S=\frac1a\int_0^\theta x\,dq
=e^{i\pi/4}N\sqrt{\frac{2t}{\eta}}\int_0^\theta\!\sqrt{\cos q-\cos\theta}\;dq .
\end{equation}
For small $\theta$ the root is $\sqrt{(\theta^2-q^2)/2}$ and its integral is $\pi\theta^2/(4\sqrt2)$. Then $S=e^{i\pi/4}\pi/(4\sqrt g)$, and
\begin{equation}
e^{2iS}=\exp\Big[(i-1)\frac{\pi}{2\sqrt{2g}}\Big].
\label{turn}
\end{equation}
The two terms in (\ref{two}) have the same phase when $\pi/(2\sqrt{2g})=2\pi$, that is at $g=1/32$. There $h\approx1/256=3.9\times10^{-3}$ and $e^{-2\pi}=1.9\times10^{-3}$, so half the front amplitude is cancelled and $R\approx4\times10^{-6}$. In this small-$\theta$ approximation the value does not depend on wavelength.

\section{The 40 nm absorber}

For $\lambda=20$~nm the least error is found at $\eta=0.287$~eV:
\begin{equation}
R=3.9\times10^{-6},\qquad T=1.7\times10^{-7},\qquad \varepsilon=4.1\times10^{-6}.
\end{equation}
The formulas reproduce this. Here $g=5.13/12.57^2=0.0325$, close to $1/32$. Equation (\ref{front}) gives $h=4.07\times10^{-3}$, and the turning term has modulus $2.11\times10^{-3}$ and phase $-0.12$. Hence
\begin{equation}
R\approx|4.07-2.11\,e^{-0.12i}|^2\times10^{-6}=4.0\times10^{-6}.
\end{equation}
Equation (\ref{leak}) gives $T\approx1.8\times10^{-7}$. It works although $W$ rises from zero to $5E$ within two wavelengths, because inside the absorber $q_j$ changes by at most about 11\% over $1/|q_j|$ sites. The abrupt drop of $W$ at the far edge is not covered by (\ref{leak}), but here the formula is only about 5\% too high.

At half this strength $R=4.6\times10^{-6}$ and $T=1.0\times10^{-4}$: the absorber leaks. At twice this strength, the choice of the tempting solution, it reflects. There $g=0.065$, $h=8.1\times10^{-3}$, and (\ref{turn}) has modulus $1.3\times10^{-2}$. The turning point, rather than the front, gives the larger amplitude.

With the length held at 40~nm, the best strength and the least error depend on wavelength. The last column keeps $\eta=0.287$~eV.
\begin{center}
\begin{tabular}{ccccc}
$\lambda$ (nm) & $E$ (eV) & best $\eta$ (eV) & least $\varepsilon$ & shared $\eta$\\
10 & 0.223 & 0.522 & $2.5\times10^{-7}$ & $3.2\times10^{-5}$\\
20 & 0.056 & 0.287 & $4.1\times10^{-6}$ & $4.1\times10^{-6}$\\
40 & 0.014 & 0.059 & $3.3\times10^{-3}$ & $3.9\times10^{-2}$
\end{tabular}
\end{center}
Of these three waves, the fast one needs a stronger absorber because it spends less time in it. The slow one needs a weaker absorber because it is reflected more easily. Between the rows the best strength is not monotone in wavelength. It falls from 0.52~eV at 10~nm to 0.29~eV at 16~nm, is 0.55~eV at 17~nm, and falls again to 0.29~eV at 20~nm. From 17 to 20~nm the optimum sits in the cancellation near $g=1/32$, so $\eta$ goes roughly as $\lambda^{-4}$, and from 16 to 20~nm the least error stays near $4\times10^{-6}$.

A scan of 600 strengths from $10^{-6}$ to $10^8$~eV shows one local minimum for each of the two longer waves and two for the 10~nm wave. The second lies near 4.5~eV, with $\varepsilon=4.0\times10^{-6}$. It is the dip of (\ref{two}): $g=1/32$ corresponds to $\eta=E(kL)^2/32=4.4$~eV, and with the chain integral for $S$, $|h-e^{2iS}|$ has a local minimum at 4.6~eV. A local search started at large strength could settle there, with an error 16 times the least one.

\section{Longer absorbers}

For $kL\gg1$ the best $g$ is small and the turning term is exponentially small. If also $\eta\ll E$, the leakage has the form (\ref{classical}). With $s=\eta/t$,
\begin{equation}
\varepsilon(s)=As^2+e^{-Bs},
\end{equation}
\begin{equation}
A=\Big(\frac{\cos\theta}{8N^2\sin^4\theta}\Big)^2,\qquad
B=\frac{(N+1)(2N+1)}{6N\sin\theta}.
\end{equation}
Both terms are convex, so this model has one minimum, at $2As=Be^{-Bs}$. Put $u=Bs$ and multiply by $Be^{u}/(2A)$:
\begin{equation}
u\,e^u=\Lambda,\qquad \Lambda=\frac{B^2}{2A}\approx\frac{32}{9}\,\frac{(N\sin\theta)^6}{\cos^2\theta},
\label{lambert}
\end{equation}
where the last form uses $B\approx N/(3\sin\theta)$ for large $N$. Thus $u$ is the Lambert function of $\Lambda$. Since $As^2=\tfrac12Bs\,e^{-u}=\tfrac12u\,e^{-u}$ at the minimum,
\begin{equation}
\varepsilon_{\min}=e^{-u}(1+u/2).
\end{equation}

To find the effect of length, differentiate $u+\ln u=\ln\Lambda$, which gives $du/d\ln\Lambda=u/(1+u)$. Also
\begin{equation}
\frac{d\ln\varepsilon_{\min}}{du}=-1+\frac{1}{2+u}=-\frac{1+u}{2+u}.
\end{equation}
Because $\Lambda\propto N^6$,
\begin{equation}
-\frac{d\ln\varepsilon_{\min}}{d\ln N}=\frac{6u}{u+2}.
\label{power}
\end{equation}
This is positive and tends to 6. In the recursion, going from $N=1000$ to 2000 at $\theta=0.3$ lowers the least error from $2.115\times10^{-13}$ to $4.14\times10^{-15}$, a power of 5.675. Equation (\ref{power}), with $u\approx34$ between these lengths, gives 5.667.

For the 20~nm wave, with the strength optimized at each length, the results are as follows. The last column is the model's $\varepsilon_{\min}$.
\begin{center}
\begin{tabular}{cccc}
$L$ (nm) & best $\eta$ (eV) & least $\varepsilon$ & model\\
20 & 0.232 & $3.2\times10^{-3}$ & $2.6\times10^{-4}$\\
40 & 0.287 & $4.1\times10^{-6}$ & $7.6\times10^{-6}$\\
80 & 0.134 & $2.6\times10^{-7}$ & $1.9\times10^{-7}$\\
160 & 0.077 & $5.1\times10^{-9}$ & $4.4\times10^{-9}$
\end{tabular}
\end{center}
Each doubling lowers the error, but the first steps do not follow (\ref{power}), and the gain is not steady. From 40 to 48~nm the optimum stays in the cancellation near $g=1/32$: the best strength rises to 0.41~eV while the least error falls only from $4.1\times10^{-6}$ to $3.9\times10^{-6}$. At 52~nm the best strength has dropped to 0.18~eV and the error, $3.0\times10^{-6}$, is falling again. At one wavelength the model is too low by a factor of 12, since it omits the turning term and overestimates absorption. At two wavelengths it is too high, because it omits the cancellation. Even at 160~nm $\eta/E=1.4$, so the condition $\eta\ll E$ is not met. At the best strength, (\ref{classical}) gives the leakage exponent $107.2\times0.0767/(2.275\times0.1564)=23.1$, whereas (\ref{leak}) gives $T\approx4.6\times10^{-10}$, an exponent of 21.5, about 7\% less. Because the absorption is weaker than the model assumes, the best strength lies slightly above the model's 0.072~eV.

Length also helps when the strength is not adjusted. At a fixed 0.134~eV, going from 80 to 160~nm reduces $R$ from $2.24\times10^{-7}$ to $1.40\times10^{-8}$, the factor 16 expected from $h^2\propto L^{-4}$. The leakage falls from $3.2\times10^{-8}$ to $1.1\times10^{-15}$, about the square of its former value.

\section{If the chain really stops}

Let $\psi_{N+1}=0$. To the right of the last absorbing site the wave is $Fe^{i\theta j}+Ge^{-i\theta j}$, with $G=-Fe^{2i\theta(N+1)}$. Let $r_{\rm rev}$ be the reflection amplitude of the absorber with its sites in reverse order. With the origin used here, a wave $e^{-i\theta j}$ coming from the right is reflected with amplitude $r'=r_{\rm rev}e^{-2i\theta(N+1)}$. Its transmission amplitude is again $\tau$, because the matrix in (\ref{chain}) is symmetric. From $F=\tau+r'G$ and $r_{\rm wall}=r+\tau G$,
\begin{equation}
r_{\rm wall}=r-\frac{\tau^2e^{2i\theta(N+1)}}{1+r_{\rm rev}} .
\label{wall}
\end{equation}
The leakage returns after a second passage, so the echo probability is of order $T^2$ and a weaker absorber suffices. For the 40~nm absorber and the 20~nm wave the best strength is 0.094~eV, with a returned probability of about $4\times10^{-9}$. The continued chain reflects $R=2.9\times10^{-6}$ at this strength, so by (\ref{wall}) the echo nearly cancels the direct reflection. The cancellation depends on the phase $2\theta(N+1)$ and hence on the energy; it should not be relied on for a spread of energies. At the same strength the return is $4\times10^{-8}$ for an energy 0.5~meV higher and $3$ to $4\times10^{-7}$ for a shift of 2~meV either way. The depth of the dip also depends on the grid: at half the spacing the best strength is 0.097~eV and the return is $1.7\times10^{-8}$. At 0.287~eV the echo is negligible and the return is $R=3.9\times10^{-6}$.

\section{Use in a device simulation}

The absorber is a numerical boundary, not a layer of GaAs. The mass and wavelength are of the size met in transport through GaAs structures, but a single energy is not: at 300~K the thermal energy is 26~meV, nearly half of $E$. With $L=40$~nm and $\eta=0.287$~eV held fixed, an electron with 26~meV less energy has $\varepsilon=2.4\times10^{-3}$, almost 600 times the value at $E$. At 5~meV the error is 0.18. An electron with 26~meV more energy has $4.7\times10^{-6}$. For this absorber, the slowest electrons that carry appreciable current set the required length.

Two other effects, the band shape and the grid spacing, are smaller. A nonparabolic band, with $E+iW$ replaced by $(E+iW)[1+\alpha(E+iW)]$ and a rough $\alpha=0.6$~eV$^{-1}$, changes the error at fixed energy to $4.4\times10^{-6}$. With the parabolic band, halving the grid spacing at fixed $L$, $\lambda$ and $\eta$ changes the error by 0.35\%, three successive halvings change it by 0.8\%, and the continuum limit differs by 0.9\%. The leakage alone is less converged: it rises from $1.7\times10^{-7}$ to $2.1\times10^{-7}$ on one halving and to about $2.4\times10^{-7}$ on a much finer grid. Scattering is left out altogether. A rough mobility of 8000~cm$^2$/Vs gives a length $v\mu m/e$ of roughly 170~nm, but this measures the loss of momentum, not of coherence. At 300~K an electron of 56~meV can emit an optical phonon of about 36~meV, often with a deflection of less than $45^\circ$, so coherence can be lost over a shorter distance. In a real GaAs structure at this temperature, such scattering may matter already over some tens of nanometres.
